# Quadrupole matrix for two coupled nuclei

## Premises and result

A rigid rotor in one totally symmetric vibronic state carries two nuclei $k=1,2$ with spins $I_k\ge1$. No external field or other hyperfine interaction is included. Angular momenta are in units of $\hbar$, energies in frequency units. Phases are those of Condon and Shortley, with coupling in the order written.

$$hH_Q=\frac16\sum_k\sum_{\alpha\beta}V^{(k)}_{\alpha\beta}Q^{(k)}_{\alpha\beta}=\sum_k V^{(k)}\cdot Q^{(k)}.\tag{1}$$

Here $V_{\alpha\beta}$ is the traceless tensor of second derivatives of the electrostatic potential at the nucleus, and $Q_{\alpha\beta}=\int\rho\,(3r_\alpha r_\beta-\delta_{\alpha\beta}r^2)\,d^3r$. The rank-2 spherical tensors have $V_0=V_{ZZ}/2$ and $Q_0=Q_{ZZ}/2$, with $Z$ fixed in space.

The label $J$ stands for a rotational level, degenerate in $M_J$ alone. The states of maximum projection define the constants:

$$eQ_k=\langle I_kI_k|Q^{(k)}_{ZZ}|I_kI_k\rangle,\qquad w_k=\frac{eQ_k}{h}\langle JJ|V^{(k)}_{ZZ}|JJ\rangle,\qquad w_\pm=w_1\pm w_2 .$$

$H_Q$ is a scalar, so it is diagonal in $F$ and independent of $M_F$. Two bases span each block:

- $I$ scheme: $\mathbf I=\mathbf I_1+\mathbf I_2$, $\mathbf F=\mathbf J+\mathbf I$.
- $F_1$ scheme: $\mathbf F_1=\mathbf J+\mathbf I_1$, $\mathbf F=\mathbf F_1+\mathbf I_2$.

For three angular momenta $(f,j,l)$ define

$$\begin{aligned}x&=\tfrac12[f(f+1)-j(j+1)-l(l+1)],\\ B&=3x^2+\tfrac32x-j(j+1)\,l(l+1),\\ P&=(f+j+l+1)(j+l-f)(f+l-j)(f+j-l+1).\end{aligned}\tag{2}$$

A subscript $I$ means the arguments $(F,J,I)$. For equal spins $I_1=I_2=s$ put $N=2s(2s-1)J(2J-1)$ and

$$\kappa_I=\frac{3I(I+1)-3-4s(s+1)}{2(2I-1)(2I+3)},\qquad y_I=\frac12\sqrt{\frac{(2s+1)^2-I^2}{4I^2-1}\,P_I}.\tag{3}$$

**Result.** For equal spins and one level $J\ge1$, the block with $|F-J|\le I\le\min(2s,F+J)$ is real and symmetric, with elements

$$\begin{aligned}H_{I,I}&=\frac{w_+}{N}\,\kappa_IB_I,\\ H_{I-1,I}&=\frac{3w_-}{4N}\,[F(F+1)-J(J+1)-I^2+1]\,y_I,\\ H_{I-2,I}&=\frac{3w_+}{4N}\,y_I\,y_{I-1}.\end{aligned}\tag{4}$$

All other elements vanish. The eigenvalues are the first-order hyperfine energies.

## Route A: recoupling with 6j symbols

**A1. Reduced elements.** Take the Wigner–Eckart theorem as

$$\langle j'm'|T_\mu|jm\rangle=(-1)^{j'-m'}\begin{pmatrix}j'&2&j\\-m'&\mu&m\end{pmatrix}\langle j'\|T\|j\rangle .$$

For $j'=j=m'=m$ the 3j symbol is

$$t_j=\frac{2j(2j-1)}{\sqrt{G(2j)}},\qquad G(z)=(z-1)z(z+1)(z+2)(z+3).$$

Define $R_k=\langle J'\|V^{(k)}\|J\rangle\langle I_k\|Q^{(k)}\|I_k\rangle/h$. Within one level, $R_k=w_k/(4t_Jt_{I_k})$.

**A2. Reduction theorems.** Let the rank-2 tensors $T$ and $W$ act on the first and second of two coupled momenta, and write $[j,j']=\sqrt{(2j+1)(2j'+1)}$. Then

$$\langle j_1'j_2'j|T\cdot W|j_1j_2j\rangle=(-1)^{j_1+j_2'+j}\begin{Bmatrix}j&j_2'&j_1'\\2&j_1&j_2\end{Bmatrix}\langle j_1'\|T\|j_1\rangle\langle j_2'\|W\|j_2\rangle,\tag{5}$$

$$\begin{aligned}\langle j_1'j_2j'\|T\|j_1j_2j\rangle&=(-1)^{j_1'+j_2+j}[j,j']\begin{Bmatrix}j_1'&j'&j_2\\j&j_1&2\end{Bmatrix}\langle j_1'\|T\|j_1\rangle,\\ \langle j_1j_2'j'\|W\|j_1j_2j\rangle&=(-1)^{j_1+j_2+j'}[j,j']\begin{Bmatrix}j_2'&j'&j_1\\j&j_2&2\end{Bmatrix}\langle j_2'\|W\|j_2\rangle.\end{aligned}\tag{6}$$

**A3. The $I$ scheme.** Apply (5) to $\mathbf J+\mathbf I$. Reduce $Q^{(1)}$ with the first line of (6) and $Q^{(2)}$ with the second:

$$\begin{aligned}\langle J'I'F|H_Q|JIF\rangle={}&(-1)^{J+F+I_1+I_2+I+I'}[I,I']\begin{Bmatrix}F&I'&J'\\2&J&I\end{Bmatrix}\\&\times\left[\begin{Bmatrix}I_1&I'&I_2\\I&I_1&2\end{Bmatrix}R_1+(-1)^{I'-I}\begin{Bmatrix}I_2&I'&I_1\\I&I_2&2\end{Bmatrix}R_2\right].\end{aligned}\tag{7}$$

**A4. The $F_1$ scheme.** The term of nucleus 1 is a scalar in the space of $\mathbf F_1$, so (5) gives it directly. For nucleus 2, apply (5) to $\mathbf F_1+\mathbf I_2$ and reduce $V^{(2)}$ with the first line of (6):

$$\begin{aligned}\langle J'F_1'F|H_Q|JF_1F\rangle={}&\delta_{F_1'F_1}(-1)^{J+I_1+F_1}\begin{Bmatrix}F_1&I_1&J'\\2&J&I_1\end{Bmatrix}R_1\\&+(-1)^{J'+I_1+I_2+F+2F_1}[F_1,F_1']\begin{Bmatrix}F&I_2&F_1'\\2&F_1&I_2\end{Bmatrix}\begin{Bmatrix}J'&F_1'&I_1\\F_1&J&2\end{Bmatrix}R_2.\end{aligned}\tag{8}$$

The bases are related by the orthogonal matrix

$$U_{IF_1}=(-1)^{J+I_1+I_2+F}[I,F_1]\begin{Bmatrix}J&I_1&F_1\\I_2&F&I\end{Bmatrix},\tag{9}$$

so (7) and (8) have the same spectrum. In the row of largest $I$ one triad of the 6j symbol is stretched. Its sign then cancels the prefactor, and that row is positive.

**A5. Equal spins.** The two 6j symbols in the bracket of (7) coincide, leaving the factor

$$R_1+(-1)^{I'-I}R_2.\tag{10}$$

The triad $(I',I,2)$ limits $|\Delta I|$ to 2. Even $\Delta I$ carries the sum of the couplings, odd $\Delta I$ their difference.

**A6. Closed form.** For $J'=J$ and $I'=I-n$, both remaining symbols can be permuted into the standard form

$$\begin{Bmatrix}f&j&l\\2&l-n&j\end{Bmatrix}=\frac{(-1)^{f+j+l}A_n(f,j,l)}{\sqrt{G(2j)\,G(2l-n)}},\tag{11}$$

$$A_0=8B,\qquad A_1=2[f(f+1)-j(j+1)-l^2+1]\sqrt{6P},\qquad A_2=\sqrt{6P(f,j,l)\,P(f,j,l-1)}.$$

The arguments are $(F,J,I)$ and $(s,s,I)$. The phases combine to $(-1)^n$, and $4t_Jt_s\sqrt{G(2J)G(2s)}=8N$. Hence

$$H_{I-n,I}=(-1)^n[I,I-n]\,\frac{A_n(F,J,I)\,A_n(s,s,I)}{8N\,G(2I-n)}\,[w_1+(-1)^nw_2].$$

Insert $P(s,s,I)=I^2[(2s+1)^2-I^2]$ and the following:

- $n=0$: $A_0(s,s,I)=2I(I+1)[3I(I+1)-3-4s(s+1)]$ and $G(2I)=4I(I+1)(4I^2-1)(2I+3)$.
- $n=1$: $A_1(s,s,I)=-2(I^2-1)\sqrt{6P(s,s,I)}$ and $G(2I-1)=8I(I^2-1)(4I^2-1)$.
- $n=2$: $G(2I-2)=4I(I-1)(4I^2-1)(2I-3)$.

Cancelling common factors gives the three lines of (4). The elements $H_{0,0}$ and $H_{0,1}$ violate the triangle rule and are zero. Equation (4) gives zero for them too, because $I=0$ requires $F=J$.

## Route B: Cartesian operators and ladder algebra

**B1. Operator equivalents.** Take equal spins and one level $J$. By the replacement theorem, a symmetric traceless tensor operator within one multiplet is proportional to the one built from the angular momentum. The state $M_J=J$ fixes the factor:

$$V_{\alpha\beta}=\frac{\langle JJ|V_{ZZ}|JJ\rangle}{J(2J-1)}\left[\tfrac32(J_\alpha J_\beta+J_\beta J_\alpha)-\delta_{\alpha\beta}\mathbf J^2\right].$$

The same form holds for $Q_{\alpha\beta}$, with $\mathbf I_k$ and the factor $eQ_k/[s(2s-1)]$. The commutation rules give

$$\sum_{\alpha\beta}I_{k\alpha}I_{k\beta}J_\beta J_\alpha=(\mathbf I_k\cdot\mathbf J)^2+\mathbf I_k\cdot\mathbf J .$$

The two brackets therefore contract to $9(\mathbf I_k\cdot\mathbf J)^2+\tfrac92\mathbf I_k\cdot\mathbf J-3\mathbf I_k^2\mathbf J^2$, and (1) becomes

$$H_Q=\frac1N\sum_kw_k\left[3(\mathbf I_k\cdot\mathbf J)^2+\tfrac32\,\mathbf I_k\cdot\mathbf J-s(s+1)J(J+1)\right].\tag{12}$$

**B2. Sum and difference.** Put $\mathbf D=\mathbf I_1-\mathbf I_2$, $X=\mathbf I\cdot\mathbf J$ and $Y=\mathbf D\cdot\mathbf J$. Then $\mathbf I_{1,2}\cdot\mathbf J=(X\pm Y)/2$, and

$$NH_Q=w_+\left[\tfrac34(X^2+X+Y^2)-s(s+1)J(J+1)\right]+\tfrac34w_-(XY+YX+Y).\tag{13}$$

$X$ is diagonal with eigenvalues $x_I$. Since $\mathbf D$ is a vector in spin space, it changes $I$ by at most 1. It is odd under interchange of the spins, while $|I,M_I\rangle$ has interchange parity $(-1)^{2s-I}$. So $Y$ has no diagonal elements and connects $I$ with $I\pm1$.

**B3. Top states.** Write $|j,j\rangle=\sum_mc_m|j_1,m\rangle|j_2,j-m\rangle$. The raising operator annihilates this state:

$$c_m\sqrt{(j_2-j+m)(j_2+j-m+1)}=-c_{m-1}\sqrt{(j_1+m)(j_1-m+1)}.$$

The signs alternate, and $c_m^2$ is proportional to the summand in Vandermonde's identity

$$\sum_m\frac{(j_1+m)!\,(j_2+j-m)!}{(j_1-m)!\,(j_2-j+m)!}=\frac{(j_1+j_2+j+1)!\,(j_1-j_2+j)!\,(j_2-j_1+j)!}{(2j+1)!\,(j_1+j_2-j)!}.$$

Normalisation gives the coefficient with $m=j_1$, positive by convention:

$$C(j_1,j_2,j)=\sqrt{\frac{(2j_1)!\,(2j+1)!}{(j_1+j_2+j+1)!\,(j_1-j_2+j)!}}.\tag{14}$$

At the other end, where the second projection is $j_2$, the coefficient is $(-1)^{j_1+j_2-j}C(j_2,j_1,j)$.

**B4. Element of $D_+$.** Since $[I_+,D_+]=0$, the operator $D_+$ maps top states to top states: $D_+|I-1,I-1\rangle=d_I|I,I\rangle$. Use $D_+=I_+-2I_{2+}$ and compare the components along $|s,s\rangle|s,I-s\rangle$:

$$d_I\,C(s,s,I)=-2\sqrt{I(2s-I+1)}\;C(s,s,I-1).$$

By (14), $C(s,s,I-1)^2/C(s,s,I)^2=(2s+I+1)/[2(2I+1)]$. Thus

$$d_I=-\sqrt{\frac{2I\,[(2s+1)^2-I^2]}{2I+1}}.\tag{15}$$

**B5. Element of $Y$.** Apply $Y=D_ZJ_Z+\tfrac12(D_+J_-+D_-J_+)$ to the state with total spin $I-1$ and $M_F=F$. Project on $|J,F-I\rangle|I,I\rangle$. Reaching $M_I=I$ requires the term $\tfrac12D_+J_-$ acting on the component with $M_I=I-1$. The two end coefficients have opposite signs, so

$$Y_{I,I-1}\,C(I,J,F)=-\tfrac12d_I\sqrt{(F+J-I+1)(J+I-F)}\;C(I-1,J,F).$$

By (14),

$$\frac{C(I-1,J,F)^2}{C(I,J,F)^2}=\frac{(F+J+I+1)(F+I-J)}{2I(2I-1)}.$$

The four factors of $P_I$ have appeared. With (15), $Y_{I,I-1}=y_I$, as defined in (3). This expression vanishes at the lowest $I$ of the block and one step above the highest, so the ends need no separate treatment.

**B6. Matrix products.** Read (13) element by element.

- For $\Delta I=2$, $Y^2$ contributes $y_Iy_{I-1}$.
- For $\Delta I=1$, $XY+YX+Y$ contributes $(x_I+x_{I-1}+1)\,y_I$, where $x_I+x_{I-1}+1=F(F+1)-J(J+1)-I^2+1$.
- For $\Delta I=0$, insert (3) and collect terms over the common denominator:

$$\tfrac34\left(x_I^2+x_I+y_I^2+y_{I+1}^2\right)-s(s+1)J(J+1)=\kappa_IB_I .$$

These are the three lines of (4).

**B7. The $F_1$ scheme.** The operator $\mathbf F_1^2=J(J+1)+s(s+1)+X+Y$ is tridiagonal in $I$. Its eigenvectors obey

$$y_Iu_{I-1}+(x_I-\lambda)u_I+y_{I+1}u_{I+1}=0,\qquad \lambda=F_1(F_1+1)-J(J+1)-s(s+1).$$

Start with $u_I>0$ at the largest $I$, recur downward and normalise. The interior $y_I$ are nonzero, so each vector is unique. These vectors are therefore the columns of (9), and $U^{\mathsf T}H_QU$ is the matrix (8) for this level.

## Consequences

**Effective constants.** By (12), a single spin $I$ with constant $w$ has the energy $wB_I/[2I(2I-1)J(2J-1)]$. The diagonal of (4) has this form with $w$ replaced by $g_Iw_+$, where

$$g_I=\frac{I\,[3I(I+1)-3-4s(s+1)]}{2(2I+3)\,s(2s-1)}.\tag{16}$$

For $I=0$ the diagonal element and $g_0$ both vanish.

**Equivalent pair in a linear molecule.** Both nuclei have $V_{ZZ}=qP_2(\cos\theta)$, where $q$ is the gradient along the axis, $\theta$ the angle of the axis to $Z$, and $P_2$ the Legendre polynomial. Hence $R_1=R_2$ for every pair $J',J$, and (10) leaves $\Delta I=0,\pm2$.

The density $\sin^{2J}\theta$ of the state $M_J=J$ gives

$$w_k=-\frac{J}{2J+3}\,\frac{eQq}{h}.\tag{17}$$

The effective constant is thus $2g_I\,eQq$. For two spin-1 nuclei it equals $2eQq$, $-eQq$ and $0$ for $I=2,1,0$. These describe diagonal elements: at $F=J$, the element $H_{0,2}$ mixes $I=0$ with $I=2$.

**Model of SiH₂³⁵Cl₂ against SiH₂³⁵Cl³⁷Cl.** Assume a dichlorosilane-like asymmetric top with $C_{2v}$ geometry, twofold axis $b$, two chlorine spins $s=3/2$ in the $ab$ plane and two protons of spin $1/2$. Write $\chi^{(k)}_{gg'}=eQ_kV^{(k)}_{gg'}/h$ in the principal axes.

For equal isotopes, the twofold rotation makes the diagonal components equal and the $\chi_{ab}$ opposite. The difference $R_1-R_2$ then comes from $\chi_{ab}$, whose operator is odd under that rotation. So $w_-=0$ within a level, while (10) allows $\Delta I=\pm1$ between levels of opposite twofold symmetry.

Take the level $1_{01}$. Its wave functions are direction cosines of the $a$ axis, so (17) applies and $w_k=-\chi^{(k)}_{aa}/5$. Equation (4) gives, for $F=1$ ($I=0,1,2$) and $F=3$ ($I=2,3$),

$$H^{F=1}=\frac14\begin{pmatrix}0&0&\sqrt{10}\,w_+\\0&2w_+&-3w_-\\\sqrt{10}\,w_+&-3w_-&0\end{pmatrix},\qquad H^{F=3}=\frac14\begin{pmatrix}0&2w_-\\2w_-&-3w_+\end{pmatrix}.$$

Assume $\chi_{aa}=$ −40 MHz for ³⁵Cl and a moment ratio $Q_{37}/Q_{35}=$ 0.8. Assume also that substitution leaves the axes and gradients unchanged. The equal pair has $w_+=$ 16 MHz. The mixed pair has $w_+=$ 14.4 MHz and $w_-=$ 1.60 MHz. The model's energies $E$ are:

| $F$ | $I$, equal pair | $E/w_+$, equal pair | $E$, equal pair (MHz) | $E$, mixed pair (MHz) |
|---|---|---|---|---|
| 0 | 1 | $-1$ | -16.00 | -14.40 |
| 1 | 0, 2 | $-\sqrt{10}/4$ | -12.65 | -11.42 |
| 1 | 1 | $1/2$ | 8.00 | 7.07 |
| 1 | 0, 2 | $\sqrt{10}/4$ | 12.65 | 11.55 |
| 2 | 1, 3 | $(1-\sqrt7)/4$ | -6.58 | -6.13 |
| 2 | 2 | 0 | 0 | 0.14 |
| 2 | 1, 3 | $(1+\sqrt7)/4$ | 14.58 | 13.19 |
| 3 | 3 | $-3/4$ | -12.00 | -10.86 |
| 3 | 2 | 0 | 0 | 0.06 |
| 4 | 3 | $1/4$ | 4.00 | 3.60 |

For $s=3/2$, (16) gives $g_2=0$, so the two pure $I=2$ levels of the equal pair coincide. In the mixed pair, $w_-$ couples even to odd $I$ and separates them by 84 kHz.

With equal isotopes, the twofold rotation exchanges two pairs of fermions, so the total wave function is even. The $1_{01}$ function is odd. Even $I$, which is antisymmetric, therefore goes with the proton triplet (weight 3), and odd $I$ with the singlet (weight 1). The mixed molecule has no such restriction, and each level has proton weight 4.

## What each route assumes

**Both routes** use the Hamiltonian (1), fixed nuclear spins and rotational invariance. Taking the eigenvalues of one level's block as energies is first-order perturbation theory. The rotor enters (4) through $w_1$ and $w_2$. Neither derivation uses the Pauli principle: the rule on $\Delta I$ follows from equal couplings.

**Route A** takes as given the Wigner–Eckart theorem, the reduction theorems (5) and (6), the recoupling coefficient (9) and the algebraic forms (11). Equations (7) and (8) hold for unequal spins and between different rotational levels. Equal spins enter at A5, and the restriction to one level at A6.

**Route B** takes as given the replacement theorem, the vector selection rule, the interchange parity of two coupled spins and the ladder-operator elements. It uses no 6j symbol. Equal spins and a single level $J\ge1$ are premises from B1 onward. Because $\mathbf J$ has no elements between different levels, (12) represents $H_Q$ within that level and gives no elements with $J'\ne J$.